# In-plane subband mass of a layered well from the Hellmann-Feynman theorem: test program

```python
# RESULT UNDER TEST: in a layered well with Hamiltonian
#   H(k) = -A d/dz (1/mz) d/dz + V + A k^2/mp,   A = hbar^2/(2 m_e),
# the zone-centre inverse in-plane mass of a bound subband equals
#   sum over layers of P_j / mp_j,
# where P_j is the probability in layer j at k = 0.
# V: band edge (eV); mz, mp: confinement and in-plane masses (m_e);
# k: in-plane wavevector (1/nm); z: growth coordinate (nm).
# Layers: thick left barrier, well, step, thick right barrier.
# A Kane estimate with energy-dependent masses sizes the main omission.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

A = const.hbar**2 / (2 * const.m_e * const.e) * 1e18      # eV nm^2
names = ["left Al0.3Ga0.7As", "GaAs", "Al0.15Ga0.85As", "right Al0.3Ga0.7As"]
V = np.array([0.24, 0.0, 0.12, 0.24])
mass = np.array([0.092, 0.067, 0.079, 0.092])
gap = np.array([1.79, 1.42, 1.61, 1.79])
width = {1: 6.0, 2: 4.0}


def propagate(psi, flux, q, mz, x):
    """Carry psi and flux = psi'/mz over a distance x in one layer."""
    c, s = np.cos(q * x), np.sin(q * x)
    return ((psi * c + flux * mz * s / q).real,
            (-psi * q * s / mz + flux * c).real)


def wavenumbers(E, k, mz, mp):
    # the tiny imaginary part only avoids division by an exact zero
    return np.sqrt(mz * (E - V - A * k**2 / mp) / A + 1e-30j)


def mismatch(E, k, mz, mp, kane_gap=None):
    """Vanishes when the solution decays in both outer barriers."""
    if kane_gap is not None:
        factor = 1 + (E - V) / kane_gap
        mz, mp = mz * factor, mp * factor
    q = wavenumbers(E, k, mz, mp)
    psi, flux = 1.0, q[0].imag / mz[0]
    for j in (1, 2):
        psi, flux = propagate(psi, flux, q[j], mz[j], width[j])
    return flux + q[3].imag / mz[3] * psi


def levels(k, mz, mp, kane_gap=None):
    edge = V + A * k**2 / mp
    grid = np.linspace(edge.min() + 1e-6, min(edge[0], edge[3]) - 1e-6, 300)
    f = [mismatch(E, k, mz, mp, kane_gap) for E in grid]
    return np.array([brentq(mismatch, grid[i], grid[i + 1],
                            args=(k, mz, mp, kane_gap), xtol=1e-15, rtol=1e-15)
                     for i in range(len(grid) - 1) if f[i] * f[i + 1] < 0])


def node_count(mz):
    """Bound states at k = 0 from nodes of the barrier-edge solution."""
    q = wavenumbers(V[0], 0.0, mz, mz)
    psi, flux, nodes_found = 1.0, 0.0, 0
    for j in (1, 2):
        samples = propagate(psi, flux, q[j], mz[j],
                            np.linspace(0, width[j], 2001))[0]
        nodes_found += np.count_nonzero(samples[1:] * samples[:-1] < 0)
        psi, flux = propagate(psi, flux, q[j], mz[j], width[j])
    # outside, the barrier-edge solution is a straight line
    return nodes_found + int(psi * flux < 0)


def probabilities(E, k, mz, mp):
    """Normalized layer probabilities from the matched wave function."""
    q = wavenumbers(E, k, mz, mp)
    psi, flux = 1.0, q[0].imag / mz[0]
    weight = [1 / (2 * q[0].imag)]
    for j in (1, 2):
        density = lambda x: propagate(psi, flux, q[j], mz[j], x)[0]**2
        weight.append(quad(density, 0, width[j], epsabs=1e-12, epsrel=1e-11)[0])
        psi, flux = propagate(psi, flux, q[j], mz[j], width[j])
    weight.append(psi**2 / (2 * q[3].imag))
    return np.array(weight) / sum(weight)


def dispersion_fit(mz, mp, kane_gap=None):
    """Inverse masses and k^4 coefficients of the lowest two subbands."""
    k1, k2 = 0.01, 0.02
    E0 = levels(0.0, mz, mp, kane_gap)[:2]
    d1 = (levels(k1, mz, mp, kane_gap)[:2] - E0) / (A * k1**2)
    d2 = (levels(k2, mz, mp, kane_gap)[:2] - E0) / (A * k2**2)
    return (4 * d1 - d2) / 3, A * (d2 - d1) / (k2**2 - k1**2)


# Zone-centre theorem for the example
E0 = levels(0.0, mass, mass)
assert len(E0) == 2 == node_count(mass)
P = np.array([probabilities(E, 0.0, mass, mass) for E in E0])
inverse_avg = P @ (1 / mass)
inverse_disp, quartic = dispersion_fit(mass, mass)
assert np.allclose(inverse_avg, inverse_disp, rtol=1e-6, atol=0)

# Same theorem when in-plane and confinement masses are unrelated
mp_test = np.array([0.20, 0.50, 0.30, 0.12])
inverse_aniso = P @ (1 / mp_test)
disp_aniso = dispersion_fit(mass, mp_test)[0]
assert np.allclose(inverse_aniso, disp_aniso, rtol=1e-6, atol=0)

# Velocity law at finite k needs the wave function of that k
k_test, dk = 0.4, 1e-3
slope = (levels(k_test + dk, mass, mass)
         - levels(k_test - dk, mass, mass)) / (2 * dk)
P_k = np.array([probabilities(E, k_test, mass, mass)
                for E in levels(k_test, mass, mass)])
inverse_k = P_k @ (1 / mass)
assert np.allclose(slope, 2 * A * k_test * inverse_k, rtol=1e-6, atol=0)
assert abs(inverse_k[0] / inverse_avg[0] - 1) > 1e-5

# Independent finite-element diagonalization in a wide box
nodes = np.linspace(-15, 25, 801)
h = nodes[1] - nodes[0]
mid = (nodes[1:] + nodes[:-1]) / 2
layer = np.searchsorted([0.0, 6.0, 10.0], mid)


def assemble(coefficient, diagonal, offdiagonal):
    n = len(mid)
    i = np.arange(n)
    matrix = np.zeros((n + 1, n + 1))
    matrix[i, i] += coefficient * diagonal
    matrix[i + 1, i + 1] += coefficient * diagonal
    matrix[i, i + 1] += coefficient * offdiagonal
    matrix[i + 1, i] += coefficient * offdiagonal
    return matrix[1:-1, 1:-1]


kinetic = assemble(A / mass[layer], 1 / h, -1 / h)
potential = assemble(V[layer], h / 3, h / 6)
overlap = assemble(np.ones(len(mid)), h / 3, h / 6)
inverse_matrix = assemble(1 / mass[layer], h / 3, h / 6)
E_fe, states = eigh(kinetic + potential, overlap)
w = states.T @ inverse_matrix @ states
assert np.allclose(E_fe[:2], E0, rtol=0, atol=5e-5)      # mesh error
assert np.allclose(np.diag(w)[:2], inverse_avg, rtol=1e-4, atol=0)
quartic_sum = []
for n in range(2):
    others = np.arange(len(E_fe)) != n
    terms = -A**2 * w[others, n]**2 / (E_fe[others] - E_fe[n])
    quartic_sum.append(terms.sum())
    # 2 percent covers mesh error and the next power of k
    assert abs(terms.sum() - quartic[n]) < 0.02 * abs(terms).sum()
assert quartic[0] < 0

# Kane estimate: masses grow with the local kinetic energy
m_star = 1 / inverse_avg
E_kane = levels(0.0, mass, mass, gap)
m_kane = 1 / dispersion_fit(mass, mass, gap)[0]
assert len(E_kane) == node_count(mass * (1 + (V[0] - V) / gap))
assert len(E_kane) >= 2


def frozen_mass_level(E, n):
    """Level n and mean inverse mass when all masses are taken at E."""
    m_E = (mass * (1 + (E - V) / gap))[layer]
    value, c = eigh(assemble(A / m_E, 1 / h, -1 / h) + potential, overlap,
                    subset_by_index=[n, n])
    return value[0], c[:, 0] @ assemble(1 / m_E, h / 3, h / 6) @ c[:, 0]


kane_average, kane_derivative = [], []
for n in range(2):
    value, average = frozen_mass_level(E_kane[n], n)
    derivative = (frozen_mass_level(E_kane[n] + 1e-3, n)[0]
                  - frozen_mass_level(E_kane[n] - 1e-3, n)[0]) / 2e-3
    assert abs(value - E_kane[n]) < 5e-5                   # mesh error
    assert abs(average / (1 - derivative) * m_kane[n] - 1) < 1e-3
    kane_average.append(average)
    kane_derivative.append(derivative)

# Sizes of the other neglected effects
density_cm2, permittivity, T = 5e11, 12.9, 300.0
field = density_cm2 * 1e4 * const.e / (2 * permittivity * const.epsilon_0)
m_tilt = []
for sign in (1, -1):
    tilt = sign * field * 1e-9 * (np.clip(mid, 0, 10) - 5)
    _, c = eigh(kinetic + assemble(V[layer] + tilt, h / 3, h / 6), overlap,
                subset_by_index=[0, 1])
    m_tilt.append(1 / np.diag(c.T @ inverse_matrix @ c))

kT = const.k * T / const.e
density = density_cm2 * 1e-14                              # 1/nm^2
dos = m_star / (2 * np.pi * A)                             # 1/(eV nm^2)


def occupation(mu):
    return dos * kT * np.log1p(np.exp((mu - E0) / kT))


mu = brentq(lambda x: occupation(x).sum() - density, E0[0] - 1, E0[0] + 0.5)
fraction = occupation(mu) / density
m_conduct = 1 / (fraction @ inverse_avg)
k_thermal = np.sqrt(m_star[0] * kT / A)
E_thermal = levels(k_thermal, mass, mass)[0]
inverse_thermal = probabilities(E_thermal, k_thermal, mass, mass) @ (1 / mass)
decay = 1 / (2 * np.sqrt(mass[0] * (V[0] - E0) / A))

print(f"hbar^2/(2 m_e) = {A:.6f} eV nm^2")
for j in range(4):
    size = f"{width[j]:.1f} nm" if j in width else "thick"
    print(f"{names[j]}: {size}, edge {V[j]:.2f} eV, mass {mass[j]:.3f} m_e,"
          f" 1/mass {1/mass[j]:.4f} 1/m_e, gap {gap[j]:.2f} eV")
for n in range(2):
    print(f"--- subband {n+1}: energy {E0[n]:.5f} eV,"
          f" finite elements {E_fe[n]:.5f} eV")
    print("layer probabilities, left to right:",
          " ".join(f"{x:.5f}" for x in P[n]))
    print("contributions P/m (1/m_e):",
          " ".join(f"{x:.4f}" for x in P[n] / mass))
    print(f"inverse mass from probabilities {inverse_avg[n]:.6f} 1/m_e")
    print(f"inverse mass from dispersion    {inverse_disp[n]:.6f} 1/m_e")
    print(f"in-plane mass {m_star[n]:.5f} m_e;"
          f" average of masses instead {P[n] @ mass:.5f} m_e")
    print(f"mass excess over GaAs {100*(m_star[n]/mass[1]-1):.2f} percent")
    print(f"k^4 coefficient: dispersion {quartic[n]:.5f},"
          f" state sum {quartic_sum[n]:.5f} eV nm^4")
    print(f"at k = {k_test} 1/nm: slope/(2Ak) {slope[n]/(2*A*k_test):.5f},"
          f" average at that k {inverse_k[n]:.5f} 1/m_e")
    print(f"Kane estimate: energy {E_kane[n]:.5f} eV, mass {m_kane[n]:.5f} m_e,"
          f" shift {100*(m_kane[n]/m_star[n]-1):.2f} percent")
    print(f"Kane mean inverse mass {kane_average[n]:.4f} 1/m_e,"
          f" level derivative {kane_derivative[n]:.5f},"
          f" inverse in-plane mass {1/m_kane[n]:.4f} 1/m_e")
    print(f"mass with band tilt up / down to the right:"
          f" {m_tilt[0][n]:.5f} / {m_tilt[1][n]:.5f} m_e")
    print(f"barrier probability decay length {decay[n]:.3f} nm;"
          f" factor over 10 nm {np.exp(-10/decay[n]):.2e}")
print(f"--- bound subbands: parabolic {len(E0)}, Kane {len(E_kane)}")
print(f"highest Kane subband lies {1000*(V[0]-E_kane[-1]):.3f} meV"
      " below the barrier edge")
print("--- test with unrelated in-plane masses (m_e):",
      " ".join(f"{x:.2f}" for x in mp_test))
for n in range(2):
    print(f"subband {n+1}: probabilities {inverse_aniso[n]:.6f},"
          f" dispersion {disp_aniso[n]:.6f} 1/m_e")
print("--- operating conditions")
print(f"sheet density {density_cm2:.1e} 1/cm^2, relative permittivity"
      f" {permittivity}, mean field {field*1e-8:.4f} MV/cm")
print(f"band tilt across 10 nm {field*1e-8*1000:.1f} meV")
print(f"temperature {T:.0f} K, thermal energy {1000*kT:.2f} meV")
print(f"zero-temperature Fermi energy above subband 1:"
      f" {1000*density/dos[0]:.2f} meV")
print(f"chemical potential minus subband 1 at {T:.0f} K:"
      f" {1000*(mu-E0[0]):.2f} meV")
print(f"fraction of electrons in subband 2: {100*fraction[1]:.3f} percent")
print(f"population-averaged inverse mass gives {m_conduct:.5f} m_e")
print(f"thermal wavevector {k_thermal:.4f} 1/nm; inverse-mass change there"
      f" {100*(inverse_thermal/inverse_avg[0]-1):.3f} percent")
print("success")
```

It prints:

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
left Al0.3Ga0.7As: thick, edge 0.24 eV, mass 0.092 m_e, 1/mass 10.8696 1/m_e, gap 1.79 eV
GaAs: 6.0 nm, edge 0.00 eV, mass 0.067 m_e, 1/mass 14.9254 1/m_e, gap 1.42 eV
Al0.15Ga0.85As: 4.0 nm, edge 0.12 eV, mass 0.079 m_e, 1/mass 12.6582 1/m_e, gap 1.61 eV
right Al0.3Ga0.7As: thick, edge 0.24 eV, mass 0.092 m_e, 1/mass 10.8696 1/m_e, gap 1.79 eV
--- subband 1: energy 0.05284 eV, finite elements 0.05284 eV
layer probabilities, left to right: 0.03887 0.85215 0.10689 0.00208
contributions P/m (1/m_e): 0.4225 12.7187 1.3530 0.0227
inverse mass from probabilities 14.516925 1/m_e
inverse mass from dispersion    14.516925 1/m_e
in-plane mass 0.06889 m_e; average of masses instead 0.06931 m_e
mass excess over GaAs 2.81 percent
k^4 coefficient: dispersion -0.00453, state sum -0.00453 eV nm^4
at k = 0.4 1/nm: slope/(2Ak) 14.47535, average at that k 14.47535 1/m_e
Kane estimate: energy 0.05347 eV, mass 0.07202 m_e, shift 4.56 percent
Kane mean inverse mass 14.1678 1/m_e, level derivative -0.02042, inverse in-plane mass 13.8844 1/m_e
mass with band tilt up / down to the right: 0.06881 / 0.06904 m_e
barrier probability decay length 0.744 nm; factor over 10 nm 1.45e-06
--- subband 2: energy 0.17426 eV, finite elements 0.17427 eV
layer probabilities, left to right: 0.10797 0.34154 0.46631 0.08418
contributions P/m (1/m_e): 1.1736 5.0976 5.9026 0.9150
inverse mass from probabilities 13.088850 1/m_e
inverse mass from dispersion    13.088850 1/m_e
in-plane mass 0.07640 m_e; average of masses instead 0.07740 m_e
mass excess over GaAs 14.03 percent
k^4 coefficient: dispersion -0.01402, state sum -0.01401 eV nm^4
at k = 0.4 1/nm: slope/(2Ak) 12.96466, average at that k 12.96466 1/m_e
Kane estimate: energy 0.16844 eV, mass 0.08349 m_e, shift 9.28 percent
Kane mean inverse mass 12.5137 1/m_e, level derivative -0.04482, inverse in-plane mass 11.9769 1/m_e
mass with band tilt up / down to the right: 0.07601 / 0.07703 m_e
barrier probability decay length 1.255 nm; factor over 10 nm 3.46e-04
--- bound subbands: parabolic 2, Kane 3
highest Kane subband lies 0.913 meV below the barrier edge
--- test with unrelated in-plane masses (m_e): 0.20 0.50 0.30 0.12
subband 1: probabilities 2.272337, dispersion 2.272337 1/m_e
subband 2: probabilities 3.478816, dispersion 3.478816 1/m_e
--- operating conditions
sheet density 5.0e+11 1/cm^2, relative permittivity 12.9, mean field 0.0351 MV/cm
band tilt across 10 nm 35.1 meV
temperature 300 K, thermal energy 25.85 meV
zero-temperature Fermi energy above subband 1: 17.38 meV
chemical potential minus subband 1 at 300 K: -1.60 meV
fraction of electrons in subband 2: 1.409 percent
population-averaged inverse mass gives 0.06898 m_e
thermal wavevector 0.2162 1/nm; inverse-mass change there -0.079 percent
success
```
